# Width Variances of Mandrel and Gap Lines in Spacer-Is-Dielectric Double Patterning: verification in Python

```python
"""
Spacer-is-dielectric double patterning: variances of metal line widths.

Result under test, for mandrels with fixed centres at pitch P:
    Var(mandrel-defined line) = sm^2
    Var(gap-defined line)     = (1 + rho) sm^2 / 2 + 4 ss^2
sm  : standard deviation of mandrel width
ss  : standard deviation of spacer thickness, common to all sidewalls
rho : correlation of the widths of neighbouring mandrels
Spacer and mandrel errors are uncorrelated. All lengths are in nm.

The reference side paints the dielectric on a line of cells, measures the
metal openings, and sums over all states of discrete error distributions.
"""
from itertools import product
import numpy as np

# Rough typical values: copper lines, 193 nm immersion double patterning
P, M, S = 80.0, 20.0, 20.0
SM, SS = 0.6, 0.4
# Assumed rough sizes of effects outside the model
SC, SD, SB, R = 0.3, 0.1, 0.3, 0.3
ROUGH_AMPLITUDE, ROUGH_PERIOD = 0.6, 50.0

CELL = 0.005
X = (np.arange(round(-40 / CELL), round(120 / CELL)) + 0.5) * CELL

# Skewed two-level error with zero mean and unit variance: (probability, value)
SKEWED = [(0.2, 2.0), (0.8, -0.5)]


def metal_widths(m1, m2, s, c1=0.0, c2=0.0, d1=0.0, d2=0.0, bias=0.0):
    """Measure the openings at the first mandrel and at the gap.

    c1, c2: centre shifts; d1, d2: extra thickness of the two facing spacers;
    bias: widening of every metal trench by the etch.
    """
    left1, right1 = c1 - m1 / 2, c1 + m1 / 2
    left2, right2 = P + c2 - m2 / 2, P + c2 + m2 / 2
    walls = [(left1 - s, left1), (right1, right1 + s + d1),
             (left2 - s - d2, left2), (right2, right2 + s)]
    dielectric = np.zeros(X.size, dtype=bool)
    for start, end in walls:
        dielectric |= (X > start + bias / 2) & (X < end - bias / 2)
    filled = X[dielectric]
    openings = []
    for probe in (0.0, P / 2):
        k = np.searchsorted(filled, probe)
        openings.append(filled[k] - filled[k - 1] - CELL)
    return openings


def moments(states):
    """Mean and covariance of the two widths over (probability, geometry)."""
    prob = np.array([p for p, _ in states])
    assert abs(prob.sum() - 1) < 1e-12 and prob.min() >= 0
    w = np.array([metal_widths(**g) for _, g in states])
    mean = prob @ w
    dev = w - mean
    return mean, (dev * prob[:, None]).T @ dev


def skewed_pair(rho):
    """Two skewed errors; the second copies the first with probability rho."""
    return [(rho * p * (a == b) + (1 - rho) * p * q, a, b)
            for (p, a), (q, b) in product(SKEWED, repeat=2)]


def symmetric_pair(rho):
    """Two errors of value +1 or -1 with correlation rho of either sign."""
    return [((1 + rho * a * b) / 4, a, b)
            for a, b in product((1.0, -1.0), repeat=2)]


def pattern(pair, sm=SM, ss=SS):
    return moments([(p * q, dict(m1=M + sm * a, m2=M + sm * b, s=S + ss * t))
                    for p, a, b in pair for q, t in SKEWED])


def gap_variance(rho, sm=SM, ss=SS):
    return (1 + rho) * sm**2 / 2 + 4 * ss**2


TOL = 1e-8   # cell boundaries coincide with all edges, so only rounding is left

# Main result, means, covariance and line-to-line difference
measured = {}
cases = [(rho, skewed_pair(rho)) for rho in (0.0, 0.5, 1.0)]
cases.append((-0.5, symmetric_pair(-0.5)))
for rho, pair in cases:
    mean, cov = pattern(pair)
    measured[rho] = (mean, cov)
    assert np.allclose(mean, [M, P - M - 2 * S], atol=TOL)
    assert abs(cov[0, 0] - SM**2) < TOL
    assert abs(cov[1, 1] - gap_variance(rho)) < TOL
    assert abs(cov[0, 1] + (1 + rho) * SM**2 / 2) < TOL
    difference = cov[0, 0] + cov[1, 1] - 2 * cov[0, 1]
    formula = SM**2 + gap_variance(rho) + (1 + rho) * SM**2
    assert abs(difference - formula) < TOL

# For independent mandrel widths the order of the two spreads changes
threshold = SM / (2 * np.sqrt(2))
below, above = 0.20, 0.24
assert below < threshold < above
cov_below = pattern(skewed_pair(0.0), ss=below)[1]
cov_above = pattern(skewed_pair(0.0), ss=above)[1]
assert cov_below[1, 1] < cov_below[0, 0]
assert cov_above[1, 1] > cov_above[0, 0]

# Independent errors of all mandrel edges: widths and centres both move
SE = 0.4
edge_states = []
for draw in product(SKEWED, repeat=5):
    p = np.prod([d[0] for d in draw])
    l1, r1, l2, r2 = [SE * d[1] for d in draw[:4]]
    edge_states.append((p, dict(m1=M + r1 - l1, m2=M + r2 - l2,
                                c1=(l1 + r1) / 2, c2=(l2 + r2) / 2,
                                s=S + SS * draw[4][1])))
cov_edges = moments(edge_states)[1]
assert abs(cov_edges[0, 0] - 2 * SE**2) < TOL
assert abs(cov_edges[1, 1] - cov_edges[0, 0] - 4 * SS**2) < TOL


def extended(scales):
    """Shared mandrel error plus independent extra errors named in scales."""
    states = []
    for draw in product(SKEWED, repeat=2 + len(scales)):
        p = np.prod([d[0] for d in draw])
        m = M + SM * draw[0][1]
        g = dict(m1=m, m2=m, s=S + SS * draw[1][1])
        for (name, scale), d in zip(scales.items(), draw[2:]):
            g[name] = scale * d[1]
        states.append((p, g))
    return moments(states)[1]


base = measured[1.0][1]
add_place = extended(dict(c1=SC, c2=SC)) - base
add_local = extended(dict(d1=SD, d2=SD)) - base
add_bias = extended(dict(bias=SB)) - base
cov_all = extended(dict(c1=SC, c2=SC, d1=SD, d2=SD, bias=SB))
assert abs(add_place[1, 1] - 2 * SC**2) < TOL and abs(add_place[0, 0]) < TOL
assert abs(add_local[1, 1] - 2 * SD**2) < TOL and abs(add_local[0, 0]) < TOL
assert np.allclose(np.diag(add_bias), SB**2, atol=TOL)
assert abs(cov_all[1, 1] - gap_variance(1.0)
           - 2 * SC**2 - 2 * SD**2 - SB**2) < TOL

# Correlation between the shared mandrel error and the spacer error
correlated = {}
for r in (R, -R):
    cov = moments([(p, dict(m1=M + SM * a, m2=M + SM * a, s=S + SS * b))
                   for p, a, b in symmetric_pair(r)])[1]
    correlated[r] = cov[1, 1]
    assert abs(cov[1, 1] - gap_variance(1.0) - 4 * r * SM * SS) < TOL

# Conformal spacer on a rough wall: outer front is an envelope of circles
k = 2 * np.pi / ROUGH_PERIOD
along = np.arange(200) * ROUGH_PERIOD / 200
offset = np.linspace(-10, 10, 4001)
wall = ROUGH_AMPLITUDE * np.cos(k * (along[:, None] + offset))
front = (wall + np.sqrt(S**2 - offset**2)).max(axis=1)
excess = front - S - ROUGH_AMPLITUDE * np.cos(k * along)
estimate = S * ROUGH_AMPLITUDE**2 * k**2 / 4
# The estimate is second order in slope and needs S times wall curvature below 1.
# Here the slope stays below 0.1 and that product below 0.2: error under 1 percent
assert abs(excess.mean() / estimate - 1) < 0.01

print(f"Mandrel pitch: {P:.1f} nm")
print(f"Metal pitch: {P / 2:.1f} nm")
print(f"Mean mandrel width: {M:.1f} nm")
print(f"Mean spacer thickness: {S:.1f} nm")
print(f"Mandrel-width standard deviation: {SM:.2f} nm")
print(f"Spacer-thickness standard deviation: {SS:.2f} nm")
print(f"Spacer term in gap variance: {4 * SS**2:.3f} nm^2")
for rho in (1.0, 0.0):
    mean, cov = measured[rho]
    sd = np.sqrt(np.diag(cov))
    diff = cov[0, 0] + cov[1, 1] - 2 * cov[0, 1]
    tag = f"[rho={rho:.0f}]"
    print(f"{tag} mean widths, mandrel/gap: {mean[0]:.2f} / {mean[1]:.2f} nm")
    print(f"{tag} mandrel-line variance: {cov[0, 0]:.3f} nm^2")
    print(f"{tag} gap-line variance: {cov[1, 1]:.3f} nm^2")
    print(f"{tag} mandrel-line standard deviation: {sd[0]:.3f} nm")
    print(f"{tag} gap-line standard deviation: {sd[1]:.3f} nm")
    print(f"{tag} mandrel-line relative spread: {100*sd[0]/mean[0]:.2f} %")
    print(f"{tag} gap-line relative spread: {100*sd[1]/mean[1]:.2f} %")
    print(f"{tag} covariance of the two widths: {cov[0, 1]:.3f} nm^2")
    print(f"{tag} variance of width difference: {diff:.3f} nm^2")
    print(f"{tag} st. dev. of width difference: {np.sqrt(diff):.3f} nm")
print(f"Spacer threshold for equal spreads, rho=0: {threshold:.3f} nm")
print(f"Independent-edge test, edge st. dev.: {SE:.2f} nm")
print(f"Independent edges, mandrel variance: {cov_edges[0, 0]:.3f} nm^2")
print(f"Independent edges, gap variance: {cov_edges[1, 1]:.3f} nm^2")
print("Neglected effects, added to the rho=1 case:")
print(f"Centre-placement st. dev. (assumed): {SC:.2f} nm")
print(f"Placement adds to gap variance: {add_place[1, 1]:.3f} nm^2")
print(f"Local sidewall st. dev. (assumed): {SD:.2f} nm")
print(f"Local sidewalls add to gap variance: {add_local[1, 1]:.3f} nm^2")
print(f"Common etch-bias st. dev. (assumed): {SB:.2f} nm")
print(f"Etch bias adds to each variance: {add_bias[1, 1]:.3f} nm^2")
print(f"Gap st. dev. with these three: {np.sqrt(cov_all[1, 1]):.3f} nm")
print(f"Mandrel st. dev. with these three: {np.sqrt(cov_all[0, 0]):.3f} nm")
for r in (R, -R):
    print(f"Gap st. dev., mandrel-spacer correlation {r:+.1f}: "
          f"{np.sqrt(correlated[r]):.3f} nm")
print(f"Rough-wall amplitude (assumed): {ROUGH_AMPLITUDE:.2f} nm")
print(f"Rough-wall period (assumed): {ROUGH_PERIOD:.1f} nm")
print(f"Mean lateral spacer excess on rough wall: {excess.mean():.4f} nm")
print(f"Second-order estimate of that excess: {estimate:.4f} nm")
print("all assertions hold")
```

Printed output:

```
Mandrel pitch: 80.0 nm
Metal pitch: 40.0 nm
Mean mandrel width: 20.0 nm
Mean spacer thickness: 20.0 nm
Mandrel-width standard deviation: 0.60 nm
Spacer-thickness standard deviation: 0.40 nm
Spacer term in gap variance: 0.640 nm^2
[rho=1] mean widths, mandrel/gap: 20.00 / 20.00 nm
[rho=1] mandrel-line variance: 0.360 nm^2
[rho=1] gap-line variance: 1.000 nm^2
[rho=1] mandrel-line standard deviation: 0.600 nm
[rho=1] gap-line standard deviation: 1.000 nm
[rho=1] mandrel-line relative spread: 3.00 %
[rho=1] gap-line relative spread: 5.00 %
[rho=1] covariance of the two widths: -0.360 nm^2
[rho=1] variance of width difference: 2.080 nm^2
[rho=1] st. dev. of width difference: 1.442 nm
[rho=0] mean widths, mandrel/gap: 20.00 / 20.00 nm
[rho=0] mandrel-line variance: 0.360 nm^2
[rho=0] gap-line variance: 0.820 nm^2
[rho=0] mandrel-line standard deviation: 0.600 nm
[rho=0] gap-line standard deviation: 0.906 nm
[rho=0] mandrel-line relative spread: 3.00 %
[rho=0] gap-line relative spread: 4.53 %
[rho=0] covariance of the two widths: -0.180 nm^2
[rho=0] variance of width difference: 1.540 nm^2
[rho=0] st. dev. of width difference: 1.241 nm
Spacer threshold for equal spreads, rho=0: 0.212 nm
Independent-edge test, edge st. dev.: 0.40 nm
Independent edges, mandrel variance: 0.320 nm^2
Independent edges, gap variance: 0.960 nm^2
Neglected effects, added to the rho=1 case:
Centre-placement st. dev. (assumed): 0.30 nm
Placement adds to gap variance: 0.180 nm^2
Local sidewall st. dev. (assumed): 0.10 nm
Local sidewalls add to gap variance: 0.020 nm^2
Common etch-bias st. dev. (assumed): 0.30 nm
Etch bias adds to each variance: 0.090 nm^2
Gap st. dev. with these three: 1.136 nm
Mandrel st. dev. with these three: 0.671 nm
Gap st. dev., mandrel-spacer correlation +0.3: 1.135 nm
Gap st. dev., mandrel-spacer correlation -0.3: 0.844 nm
Rough-wall amplitude (assumed): 0.60 nm
Rough-wall period (assumed): 50.0 nm
Mean lateral spacer excess on rough wall: 0.0284 nm
Second-order estimate of that excess: 0.0284 nm
all assertions hold
```
